# A finite-velocity Schottky boundary for Scharfetter–Gummel drift-diffusion, and its fixed-density limit

## A slab without a field

Put a metal at $x=0$ and an electron reservoir of density $n_\ell$ at $x=\ell$, with no electric field between them. Let $j=J/q$ be the conventional current density divided by the elementary charge, positive along $+x$. Electrons then move towards the metal when $j>0$, and diffusion gives $j=D\,dn/dx$. In a steady state without generation $j$ is constant, so

$$ n_\ell-n_w=\frac{j\ell}{D}, $$

where $n_w=n(0)$ is the density at the wall.

The simplest contact model fixes $n_w=n_0$, the density that the wall has in equilibrium with the metal. The current is then $j=D(n_\ell-n_0)/\ell$, which grows without limit as the slab is thinned. That cannot be right. A gas of density $n_\ell$ sends at most $v\,n_\ell$ electrons per unit area and time through a plane, where $v$ is its one-way thermal velocity. For $n_0\ll n_\ell$ the fixed-density contact exceeds this when $\ell<D/v$. With the silicon values used below, $D=31.02$ cm²/s and $v=5.020\times10^6$ cm/s, this length is 62 nm.

The cure is to count both directions at the wall. The metal absorbs $v n_w$. It emits a flux that does not depend on the semiconductor's state, and balance in equilibrium fixes that flux as $v n_0$. Hence

$$ j(0)=v\,(n_w-n_0). \tag{1} $$

Writing $n_w-n_0=j/v$ and adding the diffusion relation gives

$$ j=\frac{n_\ell-n_0}{1/v+\ell/D}. $$

The wall and the slab act as resistances in series. As $v\to\infty$ the wall resistance vanishes and the fixed-density result returns. The real barrier has the same structure, with $\ell/D$ replaced by an integral over the potential.

## The value of the velocity

For an ellipsoidal valley with mass tensor $M$, the velocity component $s$ along the surface normal is Gaussian with variance $\sigma^2=kT(M^{-1})_{nn}$. The one-way flux per electron is

$$ \int_0^\infty \frac{s\,e^{-s^2/2\sigma^2}}{\sigma\sqrt{2\pi}}\,ds=\frac{\sigma}{\sqrt{2\pi}} . $$

The six silicon valleys are equally populated, so $v$ is the average of this over them. On a (100) surface two valleys show their long mass $m_l$ to the normal and four their transverse mass $m_t$:

$$ v=\sqrt{\frac{kT}{2\pi}}\left(\frac{1}{3\sqrt{m_l}}+\frac{2}{3\sqrt{m_t}}\right). $$

With $m_l=0.98\,m_0$, $m_t=0.19\,m_0$ and $T=300$ K this is $5.020\times10^6$ cm/s. The emitted current $qvn_0$, with $n_0=N_c e^{-\phi_B/V_T}$, corresponds to a Richardson constant $qvN_c/T^2=253$ A/(cm² K²) for $N_c=2.832\times10^{19}$ cm⁻³.

Equation (1) assumes that the arriving electrons are Maxwellian at the lattice temperature and that none are reflected. A net current distorts that distribution, so a constant $v$ is a model.

## Potentials and signs in the barrier

The semiconductor is n-type with doping $N_d$. The model has electrons only, Boltzmann statistics and constant mobility $\mu=D/V_T$, where $V_T=kT/q$. Choose the potential $\psi$ so that the conduction-band edge is $-q\psi$. Then $n=N_c\exp[(\psi-\varphi)/V_T]$, with $\varphi$ the electron quasi-Fermi potential. The ohmic contact at $x=L$ has $\varphi=0$ and $n=N_d$. The metal has $\varphi=V$, with $V>0$ for forward bias, and the band edge at the wall lies $q\phi_B$ above its Fermi level. Therefore

$$ \psi(L)=V_T\ln\frac{N_d}{N_c},\qquad \psi(0)=V-\phi_B . $$

With the field $-\psi'$, drift and diffusion add to

$$ j=D\left(\frac{dn}{dx}-\frac{n}{V_T}\frac{d\psi}{dx}\right). \tag{2} $$

## Why a central difference will not do

On a mesh edge of length $h$ let $\Delta=(\psi_{i+1}-\psi_i)/V_T$. Replacing $n$ in the drift term by the mean of its end values gives

$$ j\approx\frac{D}{h}\left[\left(1-\frac{\Delta}{2}\right)n_{i+1}-\left(1+\frac{\Delta}{2}\right)n_i\right]. $$

In equilibrium $j=0$, and this formula demands $n_{i+1}/n_i=(1+\Delta/2)/(1-\Delta/2)$. The true ratio is $e^\Delta$. For $\Delta>2$ the discrete ratio is negative. In the example below the slope at the wall is $V_T$ per 11.3 nm and falls with distance, so $\Delta$ exceeds 2 for a first step above about 25 nm. On uniform meshes with steps between 25 and 125 nm, the thermal $v$ makes at least one density negative: that of the wall just above 25 nm, that of the next node at 40 nm, for example. With a fixed wall density the current first reverses, and negative densities follow on still coarser meshes.

The remedy is to solve (2) on the edge, taking the field and $j$ constant there. With $g=\Delta/h$ and $x$ measured from node $i$, multiply $n'-gn=j/D$ by $e^{-gx}$:

$$ \frac{d}{dx}\left(n e^{-gx}\right)=\frac{j}{D}e^{-gx} \;\Rightarrow\; n_{i+1}e^{-\Delta}-n_i=\frac{j}{D}\,\frac{1-e^{-\Delta}}{g}. $$

Solve for $j$, and multiply numerator and denominator by $e^{\Delta}$ in the first term:

$$ j_{i+1/2}=\frac{D\Delta}{h}\left[\frac{n_{i+1}}{e^\Delta-1}-\frac{n_i}{1-e^{-\Delta}}\right] =\frac{D}{h}\left[B(\Delta)n_{i+1}-B(-\Delta)n_i\right], \tag{3} $$

with $B(t)=t/(e^t-1)$. This is the Scharfetter–Gummel flux. Since $B(-\Delta)=e^{\Delta}B(\Delta)$, zero flux gives the Boltzmann ratio for any step.

## The wall row, and what its half cell is for

With a generation rate $G$, the steady continuity equation is $dj/dx+G=0$. The wall node owns the half cell from $0$ to $h/2$. Integrating over it gives

$$ j_{1/2}-j(0)+\frac{Gh}{2}=0 . $$

Insert (3) with $n_i=n_w$ and (1), then collect the unknowns:

$$ \left[v+\frac{D}{h}B(-\Delta)\right]n_w-\frac{D}{h}B(\Delta)\,n_1=v\,n_0+\frac{Gh}{2}. \tag{4} $$

For a solver that already has a zero-flux half-cell row at the wall, this is the whole change: $v$ is added to one diagonal element and $vn_0$ to one right-hand side. Divided by $v$, the row becomes $n_w=n_0$ as $v\to\infty$. For infinite $v$ one enters that equation directly.

The row also keeps densities positive for $G\ge0$. Put $u=n e^{-\psi/V_T}$. The flux (3) is then a positive coefficient times $u_{i+1}-u_i$. An interior balance makes $u_i$ at least a weighted mean of its neighbours, so the smallest $u$ can be sought at the ends. If it is at the wall, then $j_{1/2}\ge0$, and the half-cell balance gives $v(n_w-n_0)\ge0$, hence $n_w\ge n_0>0$. At the other end the density is prescribed and positive.

A tempting shortcut sets $j_{1/2}=j(0)$ and drops $Gh/2$. Without generation this changes nothing, so a current–voltage test of the present device cannot expose it. A case with constant $g$ and $G$ can. There

$$ n=\alpha x+\beta+Ce^{gx},\qquad \alpha=\frac{G}{gD}. $$

Indeed $D(n'-gn)=D\alpha-Gx-Dg\beta$, whose slope is $-G$. The constants $\beta$ and $C$ follow from (1) and the density at $L$.

Formula (3) reproduces the flux of the exponential part. For the linear part, use $B(-\Delta)=B(\Delta)+\Delta$:

$$ j_{\rm SG}=D[\alpha B(\Delta)-g n_i],\qquad j_{\rm true}=D\left[\alpha\left(1-\frac{\Delta}{2}\right)-g n_i\right], $$

the latter taken at the edge midpoint. As $B(\Delta)=1-\Delta/2+\Delta^2/12+\dots$, the mismatch is $D\alpha\Delta^2/12$. On a uniform mesh it cancels between neighbouring edges and survives at the wall, where it is of second order. Dropping the half-cell source adds $-Gh/2=-D\alpha\Delta/2$, which is of first order. The two wall errors should therefore stand in the ratio

$$ \frac{\Delta/2-\Delta^2/12}{\Delta^2/12}=\frac{6}{\Delta}-1 . $$

The test used $L=1000$ nm, $gL=3$, $G=3\times10^{20}$ cm⁻³ s⁻¹, the thermal $v$, and $10^{10}$ cm⁻³ for both $n_0$ and $n(L)$. With 20 and 40 cells, the error of $n_w$ relative to the closed solution was $3.17\times10^{-4}$ and $7.93\times10^{-5}$ with the half cell. Without it the errors were $1.24\times10^{-2}$ and $6.26\times10^{-3}$. The error ratios are 39 and 79, as predicted for $\Delta=0.15$ and $0.075$.

## Coupling to Poisson's equation

The potential obeys $\varepsilon\psi''=-q(N_d-n)$. The naive loop inserts the last density, solves for $\psi$, updates $n$ and repeats. In a neutral region at fixed $\varphi$, an error $\delta\psi$ of wavenumber $k$ changes the density by $N_d\,\delta\psi/V_T$. The next potential error satisfies

$$ -k^2\delta\psi_{\rm new}=\frac{\delta\psi}{\lambda^2},\qquad \lambda^2=\frac{\varepsilon V_T}{qN_d}, $$

so it is multiplied by $-1/(k\lambda)^2$. For a neutral slab 1000 nm long with $\lambda=40.9$ nm and $k=\pi/L$, the factor is about $-61$, and the loop diverges.

Gummel's loop lets the density respond while $\psi$ is being found. Hold $u_i$ fixed, write $n_i=u_ie^{\psi_i/V_T}$, and define the residual

$$ F_i=\frac{\varepsilon}{h}(\psi_{i+1}-2\psi_i+\psi_{i-1})+qh(N_d-n_i). $$

Setting $F_i+\delta F_i=0$ gives the Newton correction

$$ -\frac{\varepsilon}{h}(\delta\psi_{i+1}-2\delta\psi_i+\delta\psi_{i-1})+\frac{qhn_i}{V_T}\delta\psi_i=F_i . $$

The last term on the left is the missing screening. After Newton converges, solve the linear electron equations with row (4), recompute $u_i$, and repeat until $\psi$ is stationary. The fixed-density case below took 6 such rounds.

## The current as two velocities in series

For the source-free device, (2) can be integrated over its whole length. In terms of $u$ it reads $du/dx=(j/D)e^{-\psi/V_T}$. The end values are

$$ u(L)=N_d e^{-\psi(L)/V_T}=N_c,\qquad u(0)=n_w e^{-\psi(0)/V_T}. $$

Integrate from $0$ to $L$ and multiply by $e^{\psi(0)/V_T}$:

$$ N_ce^{\psi(0)/V_T}-n_w=\frac{j}{v_D},\qquad \frac1{v_D}=\frac1D\int_0^L e^{[\psi(0)-\psi(x)]/V_T}dx . $$

Because $\psi(0)=V-\phi_B$, the first term is $n_0e^{V/V_T}$. Substitute $n_w=n_0+j/v$ from (1):

$$ J=\frac{q n_0\,(e^{V/V_T}-1)}{1/v+1/v_D}, \tag{5} $$

$$ \frac{n_w}{n_0}=1+(e^{V/V_T}-1)\frac{v_D}{v+v_D}. \tag{6} $$

The diffusion velocity $v_D$ measures how fast the barrier region can supply electrons to the wall. For a uniform potential slope $E$ and a total rise of several $V_T$ it is close to $DE/V_T=\mu E$. Equations (5) and (6) hold within this model for the self-consistent $\psi$, which itself depends on $v$, though only weakly at the 0.20 V used below.

For small $v$ the wall blocks, and $J\to qvn_0(e^{V/V_T}-1)$. For large $v$ the fixed-density contact returns, but at two different rates. With $\psi$ frozen,

$$ \frac{J_\infty}{J}-1=\frac{v_D}{v},\qquad \frac{n_w}{n_0}-1\simeq(e^{V/V_T}-1)\frac{v_D}{v}\quad(v\gg v_D). $$

In forward bias the density converges far later, because the small ratio $v_D/v$ is multiplied by $e^{V/V_T}-1$, which is large once $V$ is several $V_T$. In strong reverse bias the bracket is $-1$, and both quantities converge once $v\gg v_D$.

The rest of the profile follows the wall. At frozen $\psi$ and forward bias, the excess of $u$ over its fixed-density value falls from the wall to zero at $L$, while the fixed-density $u$ rises. The largest relative deviation of $n$ is thus the one at the wall.

## A silicide contact on silicon

Take $q\phi_B=0.60$ eV, $N_d=10^{16}$ cm⁻³, $\mu=1200$ cm²/Vs, $L=1000$ nm and $V=0.20$ V at 300 K. Then $V_T=25.85$ mV, $n_0=2.358\times10^9$ cm⁻³ and $e^{V/V_T}-1=2289$.

The slope at the wall is 0.0229 MV/cm, so $\mu E=2.75\times10^7$ cm/s. The integral gives $v_D=2.39\times10^7$ cm/s. Most of the difference is curvature: with $l=V_T/E=11.3$ nm, its first-order effect raises $1/v_D$ by $l^2/\lambda^2\approx8$ %. The flat bulk adds about 4 %, and higher terms of the curvature supply the rest.

With the thermal $v$, $1/v+1/v_D=(1.992+0.419)\times10^{-7}$ s/cm, an effective velocity of $4.15\times10^6$ cm/s. Equation (5) gives

$$ J=(1.602\times10^{-19})(2.358\times10^9)(2289)(4.15\times10^6)\approx3.59\ \text{A/cm}^2 . $$

The solver gives 3.587 A/cm². Raising $v$ at the same bias gives:

| $v$ (cm/s) | $J/J_\infty$ | $n_w/n_0$ |
|---|---|---|
| $5.02\times10^6$ | 0.173 | 1892 |
| $10^8$ | 0.806 | 443 |
| $10^{10}$ | 0.9976 | 6.47 |
| $10^{12}$ | 0.99998 | 1.055 |
| $10^{14}$ | 1.00000 | 1.0005 |

At $10^{10}$ cm/s the current is within 0.3 % of its limit while the wall density is still six times too high. A convergence check on the current alone would miss this. At $10^{14}$ cm/s the largest relative deviation anywhere in the profile is $5.5\times10^{-4}$.

With $v_D=2.396\times10^7$ cm/s from the fixed-density solution, the predicted velocities for a one per cent deviation are $100\,v_D=2.40\times10^9$ cm/s for the current and $100\,v_D(e^{V/V_T}-1)=5.49\times10^{12}$ cm/s for the density. Solving there gave 1.004 % and 1.000 %. The 0.4 % relative excess in the first has the sign and size of an ohmic effect. The fixed-density current drops about 0.9 mV across the neutral silicon, which increases the band bending and raises the wall field by about 0.3 %. As $v$ is lowered this gain is lost in proportion to the current.

The limit $J_\infty=20.7$ A/cm² is a numerical reference, not a better contact. The one-way thermal ceiling $qvn_0e^{V/V_T}$ is 4.34 A/cm², and the fixed-density contact exceeds it 4.8 times. This is the fault of the thin slab again, with $v_D>v$ in place of $\ell<D/v$.

At $-1$ V the larger field raises $v_D$ to $7.73\times10^7$ cm/s. The wall is now depleted, with $n_w/n_0=v/(v+v_D)=0.061$, and the fixed-density contact overstates the leakage 16.4 times. This factor belongs to the constant-mobility model, whose $v_D$ here is far above the real saturation velocity. With the field-dependent mobility $\mu/(1+\mu|\psi'|/v_s)$ and a saturation velocity $v_s=10^7$ cm/s, it falls to about 2.8.

The mesh error can be traced too. In the depleted region $\psi$ is concave with $|\psi''|=V_T/\lambda^2$. Straight segments lie below it by $h^2|\psi''|/12$ on average, which raises $1/v_D$ by the fraction $h^2/(12\lambda^2)$, or $8.0\times10^{-4}$ at $h=4$ nm. Relative to an independent collocation solution of the continuous equations, the fixed-density current at 0.20 V was off by $7.3\times10^{-4}$ at 4 nm and $1.8\times10^{-4}$ at 2 nm. With the thermal $v$ the errors were $1.3\times10^{-4}$ and $3.2\times10^{-5}$. They are smaller because $v_D$ then carries the fraction $v/(v+v_D)=0.17$ of the total resistance.

## How far the numbers can be trusted

The parameters are rough values in the regime of titanium silicide on n-type silicon, and the barrier height matters most: 10 meV changes the current by a factor of about 1.5. Image-force lowering at 0.20 V is 16.8 meV. Taken alone, it would raise the emission 1.9 times and the current about 1.8 times, because the rounded barrier top also lowers $v_D$. Quantum reflection at the metal, also omitted, acts the other way and can cancel or outweigh this gain: for an abrupt step into a free-electron band 2 to 10 eV deep, the flux-averaged transmission is about 0.5 to 0.3. A WKB estimate for a triangular barrier and the transverse mass adds some 37 % to the emission by tunnelling, and less to the current, though it ignores this reflection and WKB is unreliable so near the barrier top. The mean free path, about 37 nm, exceeds the 11.3 nm over which the potential changes by $V_T$, so drift-diffusion is itself doubtful in that layer. Removing the whole resistance $1/v_D$ raises the current by 21 %, whereas imposing a saturation velocity of $10^7$ cm/s through the mobility law given above lowers it by 29 % (by 22 % with the sharper law $\mu/\sqrt{1+(\mu\psi'/v_s)^2}$). Both laws tie the mobility to the built-in field, which does not heat electrons near equilibrium, so in forward bias they probably overstate the effect. These are separate sensitivities and should not be multiplied. A 10 K rise increases the thermionic current 1.76 times. Hole injection, degeneracy and self-heating are negligible here, and even at $-1$ V the peak field, 0.065 MV/cm, is well below a rough breakdown field of 0.3 MV/cm. The remaining values are in the numerical output.

For this contact, then, a $v$ of thermal size belongs in row (4) for device predictions, and very large $v$ serves to verify the code. The reflection-free value fixes the size only: effective Richardson constants commonly quoted for n-type silicon are near 110 to 120 A/(cm² K²), well below the 253 found above, so for a real diode $v$ and $\phi_B$ should be fitted to measurement. The fixed-density condition is an adequate substitute for the current where $v_D\ll v$, as with low mobility. Near flat band $v_D$ is small too, but ohmic drops then make $\psi$ depend on $v$, and the error can be well above the frozen-potential estimate $v_D/v$. If the wall density itself matters in forward bias, the stricter condition $v\gg v_D(e^{V/V_T}-1)$ applies.

## Numbers as computed

```
Inputs: T 300 K, barrier 0.60 eV, doping 1e+16 cm^-3
Inputs: mobility 1200 cm2/Vs, length 1000 nm, eps_r 11.7
Inputs: valley masses 0.98, 0.19 m0; bias 0.20 V
Thermal voltage 25.852 mV; D 31.02 cm2/s
Nc 2.832e+19 cm^-3; wall equilibrium density n0 2.358e+09 cm^-3
Debye length 40.9 nm; mesh step 1.0 nm
Thermal v (100) 5.020e+06 cm/s; (111) 5.278e+06 cm/s
Richardson constant (100) 253.1 A/(cm2 K2)
Wall-row error, 20 and 40 cells: 3.17e-04, 7.93e-05, ratio 4.00
Same without half cell: 1.24e-02, 6.26e-03, ratio 1.97
Current error at 4 and 2 nm, thermal v: 1.27e-04, 3.18e-05, ratio 4.00
Current error at 4 and 2 nm, fixed density: 7.34e-04, 1.84e-04, ratio 3.99
Gummel iterations, fixed density: 6
exp(V/VT)-1 at main bias: 2289.1
vD: thermal-v case 2.388e+07, fixed density 2.396e+07 cm/s
Peak field at main bias 0.0229 MV/cm
v (cm/s) | J (A/cm2) | J/Jfixed | n(0)/n0 | max |n/nfixed-1|
1.000e+04 | 8.6442e-03 | 0.000417 | 2289.1 | 2.29e+03
1.000e+06 | 8.3000e-01 | 0.040055 | 2198 | 2.20e+03
5.020e+06 | 3.5871e+00 | 0.173110 | 1892.4 | 1.89e+03
1.000e+08 | 1.6704e+01 | 0.806149 | 443.17 | 4.42e+02
1.000e+09 | 2.0234e+01 | 0.976501 | 54.561 | 5.36e+01
1.000e+10 | 2.0672e+01 | 0.997599 | 6.4718 | 5.47e+00
1.000e+12 | 2.0721e+01 | 0.999976 | 1.0548 | 5.48e-02
1.000e+14 | 2.0721e+01 | 1.000000 | 1.0005 | 5.48e-04
Fixed-density current 20.7213 A/cm2
v for 1 % in current 2.396e+09 cm/s, found 1.0043 %
v for 1 % in wall density 5.485e+12 cm/s, found 0.9999 %
Poisson feedback on the 1/v coefficient 0.43 %
One-way thermal ceiling 4.3432 A/cm2; Jfixed/ceiling 4.771
V (V) | J thermal | J fixed (A/cm2) | ratio | n(0)/n0 | vD (cm/s)
-1.00 | -1.7809e-03 | -2.9211e-02 | 16.402 | 0.06097 | 7.733e+07
0.10 | 7.7025e-02 | 5.7828e-01 | 7.508 | 41.61 | 3.267e+07
0.20 | 3.5871e+00 | 2.0721e+01 | 5.777 | 1892 | 2.388e+07
0.25 | 2.2995e+01 | 1.0096e+02 | 4.391 | 1.213e+04 | 1.638e+07
Neglected effects, thermal v at main bias unless stated:
Image lowering 16.8 meV, current factor 1.91
WKB tunnelling, triangular barrier: added fraction 0.37
Saturation at 1e+07 cm/s (rough): current factor 0.707
Mean free path 37 nm; thermal layer VT/field 11.3 nm
Pure thermionic current / present 1.210
(111) instead of (100): v factor 1.051
Degeneracy Nd/(2^1.5 Nc) 1.2e-04
Hole/electron current 1.2e-07 (ni 1e+10 cm^-3, Dp 12 cm2/s, rough)
Heating 1.4e-02 K (wafer 300 um, 1.5 W/(cm K), rough)
Thermionic current factor for +10 K: 1.76
Peak field at -1 V 0.0651 MV/cm; breakdown near 0.3 MV/cm (rough)
```
